# One-dimensional and multimode Huang–Rhys factors: which is larger?

## Problem

A defect changes its charge state, and its atoms relax from one equilibrium geometry to another. In the final electronic state the energy surface is harmonic and stable, with normal-mode frequencies $\omega_k>0$. The mass-weighted displacement between the two minima has components $\Delta Q_k$ along these modes, and its squared length is $\Delta Q^2=\sum_k\Delta Q_k^2\neq0$. The partial Huang–Rhys factors and their sum are

$$S_k=\frac{\omega_k\Delta Q_k^2}{2\hbar},\qquad S_{\rm tot}=\sum_k S_k .$$

A cheaper description keeps one coordinate, the straight line between the minima, and gives it one frequency:

$$\omega_{\rm eff}^2=\frac{\sum_k\omega_k^2\Delta Q_k^2}{\Delta Q^2},\qquad S_{\rm 1D}=\frac{\omega_{\rm eff}\Delta Q^2}{2\hbar}.$$

(a) Does $S_{\rm 1D}$ lie above or below $S_{\rm tot}$? Prove the answer and find when the two agree.

(b) Evaluate the discrepancy for two modes: $\hbar\omega_1=35$ meV with $\Delta Q_1=1.5$ amu$^{1/2}$ Å, and $\hbar\omega_2=75$ meV with $\Delta Q_2=0.5$ amu$^{1/2}$ Å.

(c) How large can the discrepancy become, and what does it do to the optical line?

## A tempting solution, which is wrong

Both descriptions give the same relaxation energy, because

$$E_{\rm rel}=\sum_k\tfrac12\omega_k^2\Delta Q_k^2=\tfrac12\omega_{\rm eff}^2\Delta Q^2 .$$

A Huang–Rhys factor is a number of phonons, so it equals this energy divided by a phonon energy. In one dimension the phonon energy is $\hbar\omega_{\rm eff}$, a root-mean-square value. In the multimode case it is the mean value $\hbar\langle\omega\rangle$, with the same weights $\Delta Q_k^2/\Delta Q^2$. A root mean square is never smaller than a mean. The one-dimensional model therefore divides by too large a phonon energy and gives too few phonons: $S_{\rm 1D}\le S_{\rm tot}$.

For the two modes, $E_{\rm rel}=497.9$ meV, $\hbar\langle\omega\rangle=39.0$ meV and $\hbar\omega_{\rm eff}=40.8$ meV. The argument gives $497.9/39.0=12.8$ phonons for the multimode case and $497.9/40.8=12.2$ for the single coordinate, an apparent underestimate of about 4 %.

## Where it fails

The relaxation energy is indeed common to both descriptions, and the root mean square is indeed the larger average. The fault is the phonon energy used in the multimode case. Since $\tfrac12\omega_k^2\Delta Q_k^2=S_k\hbar\omega_k$,

$$\frac{E_{\rm rel}}{S_{\rm tot}}=\frac{\sum_kS_k\hbar\omega_k}{\sum_kS_k}\equiv\hbar\omega_S .$$

This average runs over the emitted phonons, so its weights are $S_k$, not $\Delta Q_k^2$. Because $S_k\propto\omega_k\Delta Q_k^2$, it counts hard modes more strongly. With $\langle\cdot\rangle$ denoting the average with weights $p_k=\Delta Q_k^2/\Delta Q^2$,

$$\omega_S=\frac{\sum_k\omega_k^2\Delta Q_k^2}{\sum_k\omega_k\Delta Q_k^2}=\frac{\langle\omega^2\rangle}{\langle\omega\rangle}=\frac{\omega_{\rm eff}^2}{\langle\omega\rangle}.$$

Thus $\omega_{\rm eff}$ is the geometric mean of $\langle\omega\rangle$ and $\omega_S$. As $\omega_{\rm eff}\ge\langle\omega\rangle$, it follows that $\omega_S\ge\omega_{\rm eff}$. The correct divisor lies above $\hbar\omega_{\rm eff}$, and the conclusion is reversed.

## Solution of (a)

**What the two numbers mean.** Let the initial state have the same modes and frequencies, with only its minimum shifted. Its ground state in mode $k$ is then the final-state ground state moved by $\Delta Q_k$. The final-state lowering operator is

$$a_k=\sqrt{\frac{\omega_k}{2\hbar}}\left(Q_k+\frac{iP_k}{\omega_k}\right).$$

It annihilates the unshifted ground state. Shifting the state replaces $Q_k$ by $Q_k-\Delta Q_k$ in that condition, so the shifted state obeys

$$a_k\psi=\alpha_k\psi,\qquad \alpha_k=\sqrt{\frac{\omega_k}{2\hbar}}\,\Delta Q_k .$$

The mean number of quanta is $\langle a_k^\dagger a_k\rangle=\alpha_k^2=S_k$. Let $c_n$ be the amplitude of the $n$-quantum state. The eigenvalue equation gives $\sqrt n\,c_n=\alpha_kc_{n-1}$, hence $|c_n|^2=|c_0|^2S_k^n/n!$, and normalization fixes $|c_0|^2=e^{-S_k}$. At zero temperature, then, $S_{\rm tot}$ is the mean number of phonons left after a vertical transition, and $e^{-S_{\rm tot}}$ is the weight of the transition that leaves none.

**What a scan measures.** On the straight path at distance $Q$ from the final-state minimum, $Q_k=Q\,\Delta Q_k/\Delta Q$. The energy is

$$V(Q)=\frac12\sum_k\omega_k^2Q_k^2=\frac12Q^2\,\frac{\sum_k\omega_k^2\Delta Q_k^2}{\Delta Q^2}=\frac12\omega_{\rm eff}^2Q^2 .$$

A parabola fitted to a harmonic scan has the frequency $\omega_{\rm eff}$ of the problem. The path is in general not a normal mode; it is a direction along which a curvature is taken.

**The bound.** The weights $p_k$ are non-negative and add to one. In terms of them,

$$S_{\rm tot}=\frac{\Delta Q^2}{2\hbar}\langle\omega\rangle,\qquad S_{\rm 1D}=\frac{\Delta Q^2}{2\hbar}\sqrt{\langle\omega^2\rangle}.$$

Expanding a non-negative variance gives

$$0\le\sum_kp_k(\omega_k-\langle\omega\rangle)^2=\langle\omega^2\rangle-2\langle\omega\rangle^2+\langle\omega\rangle^2=\langle\omega^2\rangle-\langle\omega\rangle^2 .$$

Both averages are positive, so taking roots preserves the order:

$$\boxed{S_{\rm 1D}\ge S_{\rm tot}}$$

The variance vanishes only if every mode with $\Delta Q_k\ne0$ has the same frequency, and this is the condition for equality. Undisplaced modes may have any frequency. The size of the excess follows from the same variance:

$$R\equiv\frac{S_{\rm 1D}}{S_{\rm tot}}=\sqrt{1+\frac{\langle\omega^2\rangle-\langle\omega\rangle^2}{\langle\omega\rangle^2}} .$$

For a narrow spectrum, $R-1$ is about half the squared relative spread of the frequencies, so the error is of second order in the spread.

**Conditions.** The proof uses a single Hessian for both factors. If the initial state has other frequencies or rotated modes, the inequality still holds for the factors built from either state's Hessian. It need not hold when $S_{\rm 1D}$ is taken from one state and $S_{\rm tot}$ from the other. With unequal Hessians $S_{\rm tot}$ is also no longer the exact mean phonon number.

## Solution of (b)

Write $E_k=\hbar\omega_k$. Then $S_k=E_k\Delta Q_k^2/(2\hbar^2)$, and $\hbar^2/(\text{amu Å}^2)=4.1802$ meV. Therefore

$$S_1=\frac{35\times2.25}{2\times4.1802}=9.419,\qquad S_2=\frac{75\times0.25}{2\times4.1802}=2.243,$$

and $S_{\rm tot}=11.662$. The squared displacement is $2.25+0.25=2.50$ amu Å$^2$, which gives weights 0.9 and 0.1. The effective energy is

$$\hbar\omega_{\rm eff}=\sqrt{0.9\times35^2+0.1\times75^2}=\sqrt{1665}=40.80\ \text{meV},$$

so that

$$S_{\rm 1D}=\frac{40.80\times2.50}{2\times4.1802}=12.20 .$$

The single coordinate overestimates the sum by 0.54 phonons, or 4.6 % of $S_{\rm tot}$. The average that the tempting solution missed is $\hbar\omega_S=42.69$ meV, and $497.9/42.69=11.66$ restores the multimode sum.

A formula in terms of the partial factors shows where the excess comes from. Insert $\Delta Q_k^2=2\hbar S_k/\omega_k$ into the definition of $S_{\rm 1D}$:

$$S_{\rm 1D}^2=\frac{1}{4\hbar^2}\Big(\sum_k\omega_k^2\Delta Q_k^2\Big)\Big(\sum_k\Delta Q_k^2\Big)=\Big(\sum_kS_k\omega_k\Big)\Big(\sum_k\frac{S_k}{\omega_k}\Big).$$

For two modes the product is

$$S_{\rm 1D}^2=S_1^2+S_2^2+S_1S_2\left(\frac{\omega_1}{\omega_2}+\frac{\omega_2}{\omega_1}\right).$$

Subtracting $S_{\rm tot}^2=S_1^2+S_2^2+2S_1S_2$ leaves

$$S_{\rm 1D}^2-S_{\rm tot}^2=S_1S_2\,\frac{(\omega_1-\omega_2)^2}{\omega_1\omega_2}.$$

The excess needs two different frequencies and some coupling to both. If the frequencies are far apart, a small share of the phonons in one of them is enough: at a frequency ratio of 15, a share of 5 % in either mode makes $S_{\rm 1D}$ 27 % too large. In the present example the right side is $9.419\times2.243\times40^2/(35\times75)=12.88$, in agreement with the two factors above.

## Solution of (c)

**The ceiling.** Suppose all displaced modes lie between $a$ and $b$, with $b>a>0$. Then $(\omega_k-a)(b-\omega_k)\ge0$ for each of them. Averaging, with $m=\langle\omega\rangle$, gives $\langle\omega^2\rangle\le(a+b)m-ab$, and so

$$R^2=\frac{\langle\omega^2\rangle}{m^2}\le\frac{a+b}{m}-\frac{ab}{m^2}.$$

The right side is a downward parabola in $1/m$. Its maximum is at $1/m=(a+b)/(2ab)$, where it equals $(a+b)^2/(4ab)$. Hence

$$R\le\frac{a+b}{2\sqrt{ab}}=\frac{1+r}{2\sqrt r},\qquad r=\frac ba .$$

To reach the ceiling, all the displacement must lie in modes at the two edges, and the mean must be $m=2ab/(a+b)$. Solving $p_aa+(1-p_a)b=m$ gives

$$p_a=\frac{b-m}{b-a}=\frac{b}{a+b}=\frac{r}{1+r}.$$

Then $p_aa=(1-p_a)b$, which means that the two edges have equal Huang–Rhys factors. The worst case is an equal division of phonons, not of squared displacement.

For 35 and 75 meV, $r=2.143$ and the ceiling is $R=1.0735$, reached with 68 % of $\Delta Q^2$ in the soft mode. The example has 90 % there and stays lower. For $r=2$, 3 and 5 the ceilings are 6 %, 15 % and 34 % above $S_{\rm tot}$.

The ceiling can also turn a one-dimensional result into a two-sided estimate. If the edges of the coupled spectrum are known, then

$$\frac{2\sqrt{ab}}{a+b}\,S_{\rm 1D}\le S_{\rm tot}\le S_{\rm 1D}.$$

For the example this places $S_{\rm tot}$ between $12.202/1.0735=11.37$ and 12.20, without knowledge of the division between the modes. The lower bound helps only if the coupled modes have a known lower edge well above zero. In a crystal, coupled acoustic modes can reach towards zero frequency; then $a\to0$ and the lower bound tends to zero, even where the actual discrepancy is modest.

**Zero-phonon weight.** The factor enters an exponent, so a small relative error in $S$ can be a large one in the weight. At 0 K the multimode weight is $e^{-11.662}=8.6\times10^{-6}$, while the single coordinate gives $5.0\times10^{-6}$. Their ratio is $e^{-0.540}=0.58$: an error of 4.6 % in $S$ has removed 42 % of the multimode weight.

**Finite temperature.** Keep equal Hessians, let the initial vibrations be thermal, and take the electronic matrix element as constant. Measured from its own minimum, the initial oscillator has Hamiltonian $H_i$. The final one is

$$H_f=H_i+\omega_k^2\Delta Q_kQ_k+\tfrac12\omega_k^2\Delta Q_k^2 .$$

For a start in an eigenstate of $H_i$, the vibrational energy change therefore has mean $S_k\hbar\omega_k$ and variance $\omega_k^4\Delta Q_k^2\langle Q_k^2\rangle$. The mean is the same for every starting level, so thermal averaging adds no further variance. The thermal value $\langle Q_k^2\rangle=(\hbar/2\omega_k)\coth(\hbar\omega_k/2kT)$ gives, after summing over independent modes,

$$\sigma^2=\sum_kS_k(\hbar\omega_k)^2\coth\frac{\hbar\omega_k}{2kT}.$$

Dividing each mode's variance by $(\hbar\omega_k)^2$ gives the variance of the number of quanta exchanged:

$$W=\sum_kS_k\coth\frac{\hbar\omega_k}{2kT}.$$

At $T=0$ it reduces to $S_{\rm tot}$. For a dense spectrum in which each mode is only weakly coupled, $W$ is the Debye–Waller exponent: the zero-phonon weight is $e^{-W}$. For a few strongly coupled discrete modes this is exact only at $T=0$, and it stays accurate only while the thermal population $\bar n_k$ of each mode is small compared with $1/S_k^2$, since the leading relative correction is $\sum_kS_k^2\bar n_k$. At higher temperature, transitions from excited levels that leave every quantum number unchanged also fall at the zero-phonon energy, and their total weight can be far larger than $e^{-W}$. In the example the weight of all transitions that change no quantum number is 2.3 times $e^{-W}$ at 90 K, where only 1 % of the soft mode is excited, and about $6\times10^4$ times $e^{-W}$ at 300 K. At 300 K it is $5.7\times10^{-4}$ for the two modes and $1.1\times10^{-3}$ for the single coordinate, the reverse of the order at 0 K. For discrete modes the inequality for $W$ derived below therefore does not order the zero-phonon weights.

To compare the two descriptions, set $y_k=(\hbar\omega_k/2kT)^2$ and $f(y)=\sqrt y\coth\sqrt y$. Then

$$W=\frac{kT\Delta Q^2}{\hbar^2}\langle f(y)\rangle,\qquad \sigma^2=\frac{4(kT)^3\Delta Q^2}{\hbar^2}\langle yf(y)\rangle .$$

The one-dimensional values have the average inside the function, because $\langle y\rangle=(\hbar\omega_{\rm eff}/2kT)^2$. The order is thus decided by curvature. Taking the logarithmic derivative of the product $\sinh x=x\prod_{n\ge1}(1+x^2/n^2\pi^2)$ and multiplying by $x=\sqrt y$ gives

$$f(y)=1+2\sum_{n\ge1}\frac{y}{y+n^2\pi^2}.$$

With $c=n^2\pi^2$, each term $y/(y+c)=1-c/(y+c)$ is concave. In $yf(y)$ the corresponding term is $y^2/(y+c)=y-c+c^2/(y+c)$, which is convex. The average of a concave function is at most the function of the average, and for a convex function the order is reversed. Hence, at every temperature,

$$W_{\rm 1D}\ge W,\qquad \sigma_{\rm 1D}\le\sigma .$$

The single coordinate has too many phonons and yet too narrow a line. Mode by mode, the variance $\sigma^2$ carries two more powers of frequency than $W$, so it depends more strongly on the hard modes, whose contribution the single frequency $\omega_{\rm eff}$ underrates.

When $kT$ is much larger than all the $\hbar\omega_k$, $f\to1$. Then $W\to kT\Delta Q^2/\hbar^2$ and $\sigma^2\to2kTE_{\rm rel}$, the same in both descriptions. The numbers for the example show the approach to this limit:

| | multimode | one-dimensional |
|---|---:|---:|
| $W$, 0 K | 11.66 | 12.20 |
| $W$, 300 K | 18.48 | 18.55 |
| $\sigma$, 0 K (meV) | 155 | 143 |
| $\sigma$, 300 K (meV) | 183 | 176 |

At 300 K the excess in $W$ is down to 0.3 %, while the line is still 4 % too narrow. Agreement in $W$ is thus no evidence of agreement in the line shape. Nor does the bound on $S$ alone order carrier-capture rates, which depend on vibrational overlap at a particular energy and not on the mean phonon number alone.

## The model beside a real defect

The inputs are round values in the rough regime of a deep acceptor in GaN, such as carbon on a nitrogen site. For that defect a Huang–Rhys factor of order ten and an effective phonon energy of roughly 40 meV are reasonable. The two modes stand for acoustic-like and optic-like groups of phonons; they are not a computed GaN spectrum. Three simplifications can be sized with the example's own numbers.

First, real modes form bands. Spread the squared displacement of each mode uniformly, over 20–50 meV and 65–85 meV. The mean frequency and $S_{\rm tot}$ do not change. A uniform band of full width $w$ adds $w^2/12$ to the variance, so the variance in energy rises from $1665-39^2=144$ meV$^2$ by $0.9\times75+0.1\times33.3=70.8$ meV$^2$. This gives $R=\sqrt{1+214.8/1521}=1.068$. The overestimate grows from 4.6 % to 6.8 %, so two sharp modes understate it.

Second, the initial state may have different modes. Take its frequencies 10 % lower and its modes rotated by 20° relative to the final ones, with the displacement fixed. Evaluating the mean final phonon number from the initial ground-state wavefunction on a two-dimensional grid gives 0.04 quanta more than $S_{\rm tot}$. This is small beside the discrepancy of 0.54, but other quantities are more sensitive. The same change moves the negative logarithm of the 0 K zero-phonon weight from 11.66 to 10.3 or 12.6, depending on the sense of the rotation, and the 0 K line width from 155 meV to 187 or 147 meV. For these two quantities, changed modes can matter as much as the reduction to one coordinate, or more.

Third, bonds are anharmonic, and this can matter more than the theorem. As a rough estimate confined to the nearest neighbours, let four equal Morse bonds, each 2 eV deep (a rough value), carry the whole relaxation. The Morse energy is $D(1-e^{-x})^2$, where $x$ is the scaled extension, and its harmonic part is $Dx^2$. Each bond's harmonic share is $497.9/4=124.5$ meV, so $x=\sqrt{124.5/2000}=0.25$. If $\omega_{\rm eff}$ is now inferred from the energy at the end of the path, with $\Delta Q$ fixed, it changes by the factor $(1-e^{-x})/x$ when all bonds stretch, which is a drop of 11.5 %. When all are compressed, $x\to-x$ and it rises by 13.6 %. If a single bond carried the whole relaxation, the shifts would be $-21$ % and $+30$ %.

In the stretched case $S_{\rm 1D}$ falls to $12.20\times0.885=10.8$, below the 11.66 obtained from the Hessian at the minimum. The inequality has not been violated, because its premise of one harmonic surface no longer holds. In practice, the bound applies to a scan whose curvature agrees with that at the minimum. Relaxation shared with more distant atoms strains each bond less and reduces this anharmonic shift.
